\section{Size density of least variance for Monte Carlo critical area}

\subsection{Premises and conventions}

A defect is a disc of extra conducting material with diameter $x$, called its size. Sizes have the probability density $f(x)$, with $\int f\,dx=1$. The disc centre is uniformly distributed over a layout region of area $A$ and is independent of the size. Let $A_{\mathrm c}(x)$ be the area of all centre positions at which a disc of size $x$ causes a fault. The fault probability at size $x$ and its average over sizes are
\begin{equation}
P(x)=\frac{A_{\mathrm c}(x)}{A},\qquad T=\int f(x)P(x)\,dx .
\label{eq:T}
\end{equation}
The size-averaged critical area is therefore $AT$. It is assumed that $T>0$. Integrals without limits run over all sizes $x>0$.

A Monte Carlo throw consists of three steps. A size $X$ is drawn from a sampling density $g$, which may differ from $f$. A centre is then drawn uniformly over the region, independently of $X$. Finally the layout is tested, which gives $I=1$ for a fault and $I=0$ otherwise. Throws are mutually independent and have equal cost. A density $g$ is admissible if $g(x)>0$ wherever $f(x)P(x)>0$. The result of a throw and the estimate from $N$ throws are
\begin{equation}
Y=\frac{f(X)}{g(X)}\,I,\qquad \widehat T=\frac1N\sum_{i=1}^{N}Y_i .
\label{eq:Y}
\end{equation}
The task is to find the admissible $g$ that minimises the variance of $Y$, and hence that of $\widehat T$ at fixed $N$. Integrals with $g$ in a denominator are taken over the sizes with $g>0$.

\subsection{Mean and variance of one throw}

Given $X=x$, the placement is uniform, so $I=1$ has probability $P(x)$. Averaging first over placement and then over size gives
\begin{equation}
\mathrm E[Y]=\int g\,\frac fg\,P\,dx=\int fP\,dx=T .
\label{eq:mean}
\end{equation}
The second equality uses admissibility: sizes with $g=0$ have $fP=0$ and add nothing to $T$. The estimate is thus unbiased for every admissible $g$.

The indicator satisfies $I^2=I$. The second moment therefore contains $P$ to the first power and the weight $f/g$ to the second:
\begin{equation}
M[g]=\mathrm E[Y^2]=\int g\left(\frac fg\right)^2P\,dx=\int\frac{f^2P}{g}\,dx .
\label{eq:M}
\end{equation}
The variance of one throw is $M[g]-T^2$, and independence gives $\mathrm{Var}(\widehat T)=(M[g]-T^2)/N$. Since $T$ does not depend on $g$, minimising the variance means minimising $M[g]$.

\subsection{The minimum}

Define
\begin{equation}
J=\int f(x)\sqrt{P(x)}\,dx .
\label{eq:J}
\end{equation}
Because $0\le P\le1$, one has $P\le\sqrt P\le1$. Hence $T\le J\le1$, so $J$ is finite and positive.

If $M[g]$ is infinite, $g$ is no candidate for the minimum. If it is finite, consider the non-negative integral
\begin{equation}
\int g\left(\frac{f\sqrt P}{g}-J\right)^2dx
=\int\frac{f^2P}{g}\,dx-2J\int f\sqrt P\,dx+J^2\int g\,dx .
\label{eq:square}
\end{equation}
The first term on the right is $M[g]$. The second is $-2J^2$, again because admissibility leaves no part of $f\sqrt P$ outside the sizes with $g>0$. The third is $J^2$, since $g$ is normalised. Therefore
\begin{equation}
M[g]=J^2+\int g\left(\frac{f\sqrt P}{g}-J\right)^2dx\;\ge\;J^2 .
\label{eq:excess}
\end{equation}
Equality requires the squared bracket to vanish for almost every size with $g>0$, that is, $g=f\sqrt P/J$ there. Where $g=0$, admissibility gives $f\sqrt P=0$, so the same formula holds. The minimiser is thus unique up to sets of sizes of measure zero:
\begin{equation}
g_*(x)=\frac{f(x)\sqrt{P(x)}}{J},\qquad
V_*=\left(\int f\sqrt P\,dx\right)^2-T^2=J^2-T^2 .
\label{eq:opt}
\end{equation}
This density is normalised by the definition of $J$ and is positive wherever $fP>0$, so it is admissible.

Under $g_*$ a fault found at size $x$ enters the sum with weight
\begin{equation}
\frac{f(x)}{g_*(x)}=\frac{J}{\sqrt{P(x)}} .
\label{eq:weight}
\end{equation}
The conditional second moment at size $x$ is this weight squared times $P(x)$, which equals $J^2$ for every size that is drawn. The optimal density thus equalises the second moment across sizes.

The choice $g=f$ is admissible and has $M[f]=T$. Together with $T\le J$, the minimum property gives
\begin{equation}
0\le V_*\le T-T^2 .
\label{eq:bounds}
\end{equation}
The lower bound is reached if and only if $J=T$, that is, $\int f(\sqrt P-P)\,dx=0$. The integrand is non-negative, so this requires $P=0$ or $P=1$ at almost every size with $f>0$. As soon as sizes of non-zero total probability have $0<P<1$, the random placement leaves a positive variance.

\subsection{Why the square root appears}

The variance splits into a part from placement at fixed size and a part from the choice of size. At fixed size, $I$ has variance $P(1-P)$, and the conditional mean of $Y$ is $fP/g$. The law of total variance gives
\begin{equation}
\mathrm{Var}(Y)=\int\frac{f^2P(1-P)}{g}\,dx+\left[\int\frac{f^2P^2}{g}\,dx-T^2\right].
\label{eq:split}
\end{equation}
The density $g=fP/T$ makes the bracket zero, since the conditional mean is then $T$ at every size. Since the minimiser \eqref{eq:opt} is unique, this density minimises the sum if and only if $fP/T=f\sqrt P/J$ at almost every size, that is, if $P$ has the constant value $(T/J)^2$ at almost every size with $fP>0$. Let
\begin{equation}
S=\int_{P>0}f\,dx
\label{eq:S}
\end{equation}
be the probability that a defect has a size capable of causing a fault. For $g=fP/T$ the placement part, and so the whole variance, is
\begin{equation}
T\int_{P>0}f(1-P)\,dx=T(S-T).
\label{eq:fP}
\end{equation}

Another simple choice keeps the true density but omits harmless sizes: $g=f/S$ where $P>0$, and $g=0$ elsewhere. Equation \eqref{eq:M} gives $M=S\int fP\,dx=ST$, so the variance is again $T(S-T)$. The agreement follows from a symmetry. For $0\le k\le1$, let $g_k$ be proportional to $fP^k$ on the sizes with $P>0$. Normalising $g_k$ and inserting it in \eqref{eq:M} gives
\begin{equation}
M[g_k]=\int_{P>0}fP^k\,dx\;\int_{P>0}fP^{1-k}\,dx .
\label{eq:family}
\end{equation}
This expression is unchanged when $k$ is replaced by $1-k$. The truncated true density has $k=0$, the density proportional to $fP$ has $k=1$, and the optimum lies at the symmetric point $k=1/2$.

\subsection{Sampling with an approximate fault probability}

Suppose that $P$ is replaced by a function $Q$ in the construction of the sampling density. Let constants $m>0$ and $\kappa\ge1$ exist such that $mP\le Q\le\kappa mP$ at every size. Then $Q$ and $P$ vanish at the same sizes, and $g_Q=f\sqrt Q/\int f\sqrt Q\,dx$ is admissible. The estimate stays unbiased, because the weights in \eqref{eq:Y} use the density that is actually sampled.

Write $H=\sqrt{Q/P}$, and let $\langle\cdot\rangle$ denote the average with density $g_*$. Then $\int f\sqrt Q\,dx=J\langle H\rangle$ and $\int_{P>0} fP/\sqrt Q\,dx=J\langle1/H\rangle$, so that
\begin{equation}
M[g_Q]=J^2\,\langle H\rangle\,\langle1/H\rangle .
\label{eq:MQ}
\end{equation}
The values of $H$ lie between $a=\sqrt m$ and $b=\sqrt{\kappa m}$. Dividing $(H-a)(b-H)\ge0$ by $H$ gives $H+ab/H\le a+b$. Averaging this, and applying the inequality between arithmetic and geometric means to the left side, yields
\begin{equation}
2\sqrt{ab\,\langle H\rangle\langle1/H\rangle}\le\langle H\rangle+ab\,\langle1/H\rangle\le a+b .
\label{eq:kant}
\end{equation}
Squaring the outer members and inserting $b/a=\sqrt\kappa$ gives
\begin{equation}
M[g_Q]\le J^2\,\frac{(1+\sqrt\kappa)^2}{4\sqrt\kappa}.
\label{eq:robust}
\end{equation}
A common factor in $Q$ has no effect, since it cancels on normalisation. For $\kappa=4$ the bound is $9J^2/8$: the second moment then exceeds its minimum by at most one eighth.

\subsection{Parallel lines of a comb}

Consider two interleaved Cu combs whose fingers form a periodic array of parallel lines with pitch $p$, line width $w$ and gap $s=p-w$. Neighbouring lines belong to different electrodes. The array is treated as unbounded, so averaging over the layout reduces to averaging over one period. A fault is a short: the disc touches two neighbouring lines.

Let $y$ be the distance of the disc centre from the middle of a gap, measured across the lines and counted with sign. The disc reaches from $y-x/2$ to $y+x/2$, and the edges of the gap lie at $\pm s/2$. The disc bridges this gap if
\begin{equation}
y-\frac x2\le-\frac s2\quad\text{and}\quad y+\frac x2\ge\frac s2,
\qquad\text{that is,}\qquad |y|\le\frac{x-s}{2}.
\label{eq:bridge}
\end{equation}
For $x>s$ these positions form an interval of length $x-s$ around each gap centre. The intervals repeat with period $p$ and cover the whole axis once $x-s\ge p$. Hence
\begin{equation}
P(x)=\begin{cases}0,&x\le s,\\[2pt](x-s)/p,&s<x<s+p,\\[2pt]1,&x\ge s+p.\end{cases}
\label{eq:P}
\end{equation}

The size density is assumed to rise linearly to a peak at $x_0$ and then to fall as the inverse cube:
\begin{equation}
f(x)=\begin{cases}x/x_0^2,&0<x\le x_0,\\[2pt]x_0^2/x^3,&x>x_0.\end{cases}
\label{eq:f}
\end{equation}
Each branch integrates to $1/2$, so $f$ is normalised. Let $x_0<s$. All sizes that can cause a short then lie on the falling branch, where the probability of a size above $x$ is $x_0^2/(2x^2)$. In particular,
\begin{equation}
S=\frac{x_0^2}{2s^2}.
\label{eq:Scomb}
\end{equation}
Integration by parts in \eqref{eq:T} moves the derivative onto $P$. The boundary terms vanish, because $P(s)=0$ and the probability of larger sizes tends to zero. With $P'=1/p$ between $s$ and $s+p$,
\begin{equation}
T=\frac1p\int_s^{s+p}\frac{x_0^2}{2x^2}\,dx
=\frac{x_0^2}{2p}\left(\frac1s-\frac1{s+p}\right)=\frac{x_0^2}{2s(s+p)}.
\label{eq:Tcomb}
\end{equation}

For $J$, set $U=\sqrt{p/s}$ and substitute $x=s(1+u^2)$. Then $dx=2su\,du$ and $\sqrt P=u/U$ for $0<u<U$. The range of partial fault probability contributes
\begin{equation}
\int_s^{s+p}\sqrt P\,\frac{x_0^2}{x^3}\,dx
=\frac{2x_0^2}{s^2U}\int_0^U\frac{u^2}{(1+u^2)^3}\,du .
\label{eq:Jpart}
\end{equation}
With $u=\tan\theta$ the last integrand becomes $\sin^2\theta\cos^2\theta=(1-\cos4\theta)/8$ with respect to $\theta$. Its integral from $0$ is $\theta/8-\sin4\theta/32$. Expressed in $U$, this reads
\begin{equation}
\int_0^U\frac{u^2}{(1+u^2)^3}\,du=\frac18\left[\arctan U+\frac{U(U^2-1)}{(1+U^2)^2}\right].
\label{eq:prim}
\end{equation}
Sizes above $s+p=s(1+U^2)$ have $P=1$ and contribute $x_0^2/[2s^2(1+U^2)^2]$. In the sum, the two rational terms combine as $(U^2-1+2)/(1+U^2)^2=1/(1+U^2)$, which leaves
\begin{equation}
J=\frac{x_0^2}{4s^2}\left[\frac{\arctan U}{U}+\frac1{1+U^2}\right].
\label{eq:Jcomb}
\end{equation}
Since $T=x_0^2/[2s^2(1+U^2)]$, the relative variance at the optimum is
\begin{equation}
\frac{V_*}{T^2}=\frac14\left[1+(1+U^2)\frac{\arctan U}{U}\right]^2-1 .
\label{eq:relvar}
\end{equation}
It depends on the ratio $p/s$ alone; the peak size $x_0$ cancels. For the truncated true density, and equally for the density proportional to $fP$, the relative variance is $S/T-1=p/s$. For $g=f$ it is $1/T-1$, which does depend on $x_0$.

Sizes are drawn from $g_*$ by rejection. Let $\rho$ be uniform on $(0,1)$ and propose $x=s/\sqrt\rho$. The proposal exceeds a given $x\ge s$ with probability $s^2/x^2$, so its density is $f/S$ on $x>s$. Accept it with probability $\sqrt{P(x)}$. Accepted sizes have a density proportional to $f\sqrt P$, as required, and the accepted fraction is $J/S$. The layout is tested for accepted sizes alone, and each fault receives the weight \eqref{eq:weight}, with $J$ taken from \eqref{eq:Jcomb}.

\subsection{Numerical illustration}

Take a Cu comb with pitch $p=$ 100 nm and a peak defect size $x_0=$ 20 nm. The line width is assumed to be $w=$ 50 nm, so the gap is $s=$ 50 nm and $p/s=$ 2. The condition $x_0<s$ is met. Equations \eqref{eq:Scomb}, \eqref{eq:Tcomb} and \eqref{eq:Jcomb} give $S=$ 0.0800, $T=$ 0.0267 and $J=$ 0.0404.

Let the relative standard error of $\widehat T$ be required to equal $\varepsilon=$ 1\%. Since $\varepsilon^2=\mathrm{Var}(Y)/(NT^2)$, the number of throws is $N=\mathrm{Var}(Y)/(\varepsilon^2T^2)$. The sampling densities compare as follows, with $N$ rounded to three figures.

\begin{center}
\begin{tabular}{lll}
\hline
Sampling density & Variance per throw & Throws $N$\\
\hline
$f$ & 0.0260 & 3.65 × 10⁵\\
$f/S$ on $x>s$, or $fP/T$ & 0.00142 & 20000\\
$f\sqrt P/J$ & 9.17 × 10⁻⁴ & 1.29 × 10⁴\\
\hline
\end{tabular}
\end{center}

The optimal density reduces the variance per throw by a factor of 28.3 relative to sampling from $f$, and by a factor of 1.55 relative to either density in the middle row. The rejection procedure accepts a fraction 0.504 of the proposed sizes. These values belong to the model comb with the assumed line width and size density.